# Linearized CCD as CEPA(0), its energy functional and its poles: a program that tests the result

```python
# Result under test. Phi0: reference determinant, E_ref = <Phi0|H|Phi0>, Phi_mu: doubles,
# T = sum t_mu tau_mu, b_mu = <Phi_mu|H|Phi0>, A = doubles block of H - E_ref,
# (lam_k, u_k): eigenpairs of A, w_k = u_k.b.  Claims:
#  (a) linearized CCD = CEPA(0):  A t = -b,  E_c = b.t
#  (b) this makes F[t] = <Phi0+T Phi0|H-E_ref|Phi0+T Phi0> stationary, with F = E_c
#  (c) E_c = -sum w_k^2/lam_k has a pole where lam_k = 0, provided w_k != 0.
# Hartree atomic units. H is built explicitly in the full Ms=0 determinant space.
import numpy as np
from itertools import combinations
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, fci, mp
scf.hf.MUTE_CHKFILE = True
BOHR_ANG = pc['Bohr radius'][0] * 1e10
es = np.einsum
rng = np.random.default_rng(1)

def string_ops(n, ne):  # e[p,q] = matrix of a+_p a_q among one-spin strings
    strs = [sum(1 << p for p in c) for c in combinations(range(n), ne)]
    idx = {s: k for k, s in enumerate(strs)}
    e = np.zeros((n, n, len(strs), len(strs)))
    par = lambda s, p: (-1) ** bin(s & ((1 << p) - 1)).count('1')
    for J, s in enumerate(strs):
        for q in range(n):
            if (s >> q) & 1:
                s1 = s ^ (1 << q)
                for p in range(n):
                    if not (s1 >> p) & 1:
                        e[p, q, idx[s1 | (1 << p)], J] = par(s1, q) * par(s1, p)
    return e

def rhf(atom, basis, sym=False):
    mol = gto.M(atom=atom, basis=basis, unit='Bohr', verbose=0, symmetry='D2h' if sym else False)
    mf = scf.RHF(mol)
    mf.chkfile = None
    if sym:
        mf.irrep_nelec = {'Ag': 2}
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-8, 300
    mf.kernel()
    assert mf.converged
    return mf

class Space:
    def __init__(s, mf, kappa=None):
        C = np.asarray(mf.mo_coeff)[:, np.argsort(-mf.mo_occ, kind='stable')]
        if kappa is not None:
            C = C @ expm(kappa - kappa.T)
        s.mf, n, ne = mf, C.shape[1], mf.mol.nelectron // 2
        s.n, s.ne = n, ne
        s.h = C.T @ mf.get_hcore() @ C
        s.eri = es('ijkl,ip,jq,kr,ls->pqrs', mf.mol.intor('int2e'), C, C, C, C, optimize=True)
        s.e = e = string_ops(n, ne)
        s.N = N = e.shape[2]
        ef = e.reshape(n * n, N * N)
        w = s.eri.reshape(n * n, n * n) @ ef
        Hs = es('pq,pqIJ->IJ', s.h - 0.5 * es('pqqs->ps', s.eri), e) \
            + 0.5 * es('pqIK,pqKJ->IJ', e, w.reshape(n, n, N, N), optimize=True)
        Hab = (ef.T @ w).reshape(N, N, N, N).transpose(0, 2, 1, 3).reshape(N * N, N * N)
        I = np.eye(N)
        s.H = np.kron(Hs, I) + np.kron(I, Hs) + Hab + mf.mol.energy_nuc() * np.eye(N * N)
        s.occ = [(p, x) for x in (0, 1) for p in range(ne)]
        s.vir = [(p, x) for x in (0, 1) for p in range(ne, n)]
        s.dbl = [(i, j, a, b) for i, j in combinations(range(2 * ne), 2)
                 for a, b in combinations(range(len(s.vir)), 2)
                 if s.occ[i][1] == s.vir[a][1] and s.occ[j][1] == s.vir[b][1]]
        s.ref = np.zeros(N * N); s.ref[0] = 1.0
        s.D = np.array([s.tau(m, s.ref) for m in s.dbl]).T
        s.Eref = s.H[0, 0]
        s.b = s.D.T @ s.H @ s.ref
        s.A = s.D.T @ s.H @ s.D - s.Eref * np.eye(len(s.dbl))
    def exc(s, a, i, M):
        op = s.e[s.vir[a][0], s.occ[i][0]]
        return op @ M if s.occ[i][1] == 0 else M @ op.T
    def tau(s, m, v):
        i, j, a, b = m
        return s.exc(a, i, s.exc(b, j, v.reshape(s.N, s.N))).ravel()
    def T(s, t, v):
        return sum(x * s.tau(m, v) for x, m in zip(t, s.dbl))
    def expT(s, t, v):
        out, term = v.copy(), v
        for k in range(1, s.ne + 2):  # T is nilpotent
            term = s.T(t, term) / k
            out = out + term
        return out
    def hbar(s, t):  # exp(-T) H exp(T) Phi0
        return s.expT(-t, s.H @ s.expT(t, s.ref))
    def F(s, t):
        psi = s.ref + s.D @ t
        return psi @ s.H @ psi - s.Eref * (psi @ psi)
    def cepa0(s):
        t = np.linalg.solve(s.A, -s.b)
        return s.b @ t, t
    def cid(s):
        B = np.column_stack([s.ref, s.D])
        ev, U = np.linalg.eigh(B.T @ s.H @ B)
        return ev[0] - s.Eref, U[1:, 0] / U[0, 0]
    def spin_integrals(s):
        orb = s.occ + s.vir
        sp = [p for p, x in orb]; sg = np.array([x for p, x in orb])
        same = (sg[:, None] == sg[None, :]) * 1.0
        g = (s.eri[np.ix_(sp, sp, sp, sp)] * same[:, :, None, None] * same[None, None]).transpose(0, 2, 1, 3)
        s.g = g - g.transpose(0, 1, 3, 2)
        s.o, s.v = slice(0, 2 * s.ne), slice(2 * s.ne, None)
        s.f = s.h[np.ix_(sp, sp)] * same + es('pkqk->pq', s.g[:, s.o, :, s.o])
    def unpack(s, t):
        x = np.zeros((len(s.occ),) * 2 + (len(s.vir),) * 2)
        for y, (i, j, a, b) in zip(t, s.dbl):
            x[i, j, a, b] = x[j, i, b, a] = y
            x[j, i, a, b] = x[i, j, b, a] = -y
        return x
    def pack(s, x):
        return np.array([x[m] for m in s.dbl])
    def orbital_residual(s, t):  # diagrammatic LCCD residual
        g, f, o, v = s.g, s.f, s.o, s.v
        Pij = lambda x: x - x.transpose(1, 0, 2, 3)
        Pab = lambda x: x - x.transpose(0, 1, 3, 2)
        return (g[v, v, o, o].transpose(2, 3, 0, 1) + Pab(es('bc,ijac->ijab', f[v, v], t))
                - Pij(es('kj,ikab->ijab', f[o, o], t)) + 0.5 * es('klij,klab->ijab', g[o, o, o, o], t)
                + 0.5 * es('abcd,ijcd->ijab', g[v, v, v, v], t, optimize=True)
                + Pij(Pab(es('kbcj,ikac->ijab', g[o, v, v, o], t, optimize=True))))

h2 = lambda R, basis: Space(rhf(f'H 0 0 {-R/2:.12f}; H 0 0 {R/2:.12f}', basis, True))

# ---- minimal-basis H2
m = h2(1.4, 'sto-3g')
e1, e2 = np.sort(m.mf.mo_energy)
J11, J22, J12, K12 = m.eri[0, 0, 0, 0], m.eri[1, 1, 1, 1], m.eri[0, 0, 1, 1], m.eri[0, 1, 0, 1]
Delta = (e2 - e1) + 0.5 * (J11 + J22) - 2 * J12 + K12
assert abs(m.cepa0()[0] + K12**2 / (2 * Delta)) < 1e-8
assert abs(m.cid()[0] - (Delta - np.hypot(Delta, K12))) < 1e-8
print('H2/STO-3G, R = 1.4 bohr (energies in Eh)')
print(f' eps1 {e1:.5f} eps2 {e2:.5f} J11 {J11:.5f} J22 {J22:.5f} J12 {J12:.5f} K12 {K12:.5f}')
print(f' 2Delta {2*Delta:.5f}  E_ref {m.Eref:.6f}  t_LCCD {m.cepa0()[1][0]:.5f}')
print(f' E_c LCCD {m.cepa0()[0]:.6f}  E_c CID {m.cid()[0]:.6f}')

# ---- four electrons: commutator, matrix and orbital forms
geo = 'H 0 0 0; H 0 0 1.4; H 4.0 0.3 0.2; H 4.4 1.1 1.5'
mf4 = rhf(geo, '6-31g')
s = Space(mf4)
print(f'(H2)2/6-31G, bohr: {geo}')
assert np.allclose(s.D.T @ s.D, np.eye(len(s.dbl))) and abs(s.Eref - mf4.e_tot) < 1e-9
sol = fci.direct_spin1.FCI(); sol.conv_tol = 1e-12; sol.verbose = 0
Efci = np.linalg.eigvalsh(s.H)[0]
assert abs(Efci - sol.kernel(s.h, s.eri, s.n, (2, 2))[0] - mf4.mol.energy_nuc()) < 1e-8
print(f' determinants {s.N**2}, doubles {len(s.dbl)}, E_ref {s.Eref:.6f} Eh')
for name, x in (('RHF', s), ('rotated', Space(mf4, 0.1 * rng.normal(size=(s.n, s.n))))):
    x.spin_integrals()
    t = 0.1 * rng.normal(size=len(x.dbl))
    hp, hm = x.hbar(t), x.hbar(-t)
    odd, even = x.D.T @ (hp - hm) / 2, x.D.T @ (hp + hm) / 2
    orb = x.pack(x.orbital_residual(x.unpack(t)))
    Q = 0.5 * x.D.T @ x.H @ x.T(t, x.T(t, x.ref)) - (x.b @ t) * t
    d1, d2 = abs(odd - x.A @ t).max(), abs(orb - x.b - x.A @ t).max()
    assert d1 < 1e-10 and d2 < 1e-10 and abs(even - x.b - Q).max() < 1e-10
    assert abs(hp[0] - x.Eref - x.b @ t) < 1e-10 and abs(Q).max() > 1e-4
    fov = abs(x.f[x.o, x.v]).max()
    assert (fov < 1e-6) == (name == 'RHF')
    print(f' {name}: max|f_ia| {fov:.1e}, commutator-At {d1:.0e}, orbital-(b+At) {d2:.0e} Eh')
fd = np.diag(s.f); fo, fv = fd[s.o], fd[s.v]
den = fo[:, None, None, None] + fo[None, :, None, None] - fv[None, None, :, None] - fv[None, None, None, :]
tt = np.zeros_like(den)
for it in range(500):
    r = s.orbital_residual(tt)
    if abs(r).max() < 1e-12:
        break
    tt = tt + r / den
    if it == 0:
        Emp2 = 0.25 * np.sum(s.g[s.o, s.o, s.v, s.v] * tt)
assert abs(Emp2 - mp.MP2(mf4).kernel()[0]) < 1e-8
El, tl = 0.25 * np.sum(s.g[s.o, s.o, s.v, s.v] * tt), s.pack(tt)
Ec, tc = s.cepa0(); Ecid, tcid = s.cid()
assert abs(El - Ec) < 1e-10 and abs(tl - tc).max() < 1e-9
print(f' E_c (Eh): MP2 {Emp2:.8f} LCCD(iterated) {El:.8f} CEPA(0) {Ec:.8f}')
print(f' E_c (Eh): CID {Ecid:.8f} FCI {Efci - s.Eref:.8f}')
print(f' at LCCD t: |E_c t| {abs(El)*np.linalg.norm(tl):.2e}, dropped |Q| '
      f'{np.linalg.norm(s.D.T @ s.hbar(tl)):.2e} Eh')
# stationarity of F
assert abs(s.F(tl) - El) < 1e-10
eye = np.eye(len(tl))
grad = lambda t: np.array([(s.F(t + 0.01 * u) - s.F(t - 0.01 * u)) / 0.02 for u in eye])
g0, g1 = grad(tl), grad(tcid)
assert abs(g0).max() < 1e-9 and abs(g1 - 2 * Ecid * tcid).max() < 1e-9 and abs(g1).max() > 1e-4
print(f' F(t*) {s.F(tl):.8f} Eh, max|grad F| at LCCD {abs(g0).max():.0e}, at CID {abs(g1).max():.2e} Eh')
d = s.b / np.linalg.norm(s.b)
err = {}
for eps in (0.02, 0.01):
    err[eps] = (s.F(tl + eps * d) - El, s.hbar(tl + eps * d)[0] - s.Eref - El)
    assert abs(err[eps][0] - eps**2 * (d @ s.A @ d)) < 1e-10
    print(f' amplitude error {eps}: error of F {err[eps][0]:.3e}, of b.t {err[eps][1]:.3e} Eh')
assert abs(err[0.02][0] / err[0.01][0] - 4) < 1e-5 and abs(err[0.02][1] / err[0.01][1] - 2) < 1e-5
# additivity
mono = h2(1.4, '6-31g'); far = Space(rhf('H 0 0 0; H 0 0 1.4; H 200 0 0; H 200 0 1.4', '6-31g'))
dl, dc = far.cepa0()[0] - 2 * mono.cepa0()[0], far.cid()[0] - 2 * mono.cid()[0]
assert abs(dl) < 1e-8 and dc > 1e-4
print(f' H2 monomer 1.4 bohr E_c: LCCD {mono.cepa0()[0]:.8f} CID {mono.cid()[0]:.8f} Eh')
print(f' dimer(200 bohr) - 2 monomer: LCCD {dl:.1e}, CID {dc:.3e} Eh')

# ---- H2/cc-pVDZ: the pole
lam1 = lambda R: np.linalg.eigvalsh(h2(R, 'cc-pvdz').A)[0]
Ra = 1.5
assert lam1(Ra) > 0
while lam1(Ra + 0.5) > 0:
    Ra += 0.5
    assert Ra < 14
R0 = brentq(lam1, Ra, Ra + 0.5, xtol=1e-9)
def spin2(x):  # S^2 for two electrons, Ms=0: 1 - (alpha-beta swap)
    P = np.eye(x.N**2).reshape(x.N, x.N, -1).transpose(1, 0, 2).reshape(x.N**2, -1)
    return np.eye(x.N**2) - P
print('H2/cc-pVDZ: R(bohr) E_ref lam1 w1^2 |t| Ec_LCCD Ec_CID=CCD Ec_FCI (Eh, w1^2 in Eh^2)')
h = 0.01
data = {}
for R in (1.4, 3.0, 5.0, R0 - 1, R0 - h, R0 - h / 2, R0 + h / 2, R0 + h, R0 + 1):
    x = h2(R, 'cc-pvdz')
    lam, U = np.linalg.eigh(x.A); w = U.T @ x.b
    E, t = x.cepa0(); Eci, tci = x.cid()
    Ef = np.linalg.eigvalsh(x.H + spin2(x))[0] - x.Eref
    assert abs(E + np.sum(w**2 / lam)) < 1e-7 * abs(E)
    assert abs(x.D.T @ x.hbar(tci)).max() < 1e-9          # CID amplitudes solve CCD
    assert abs(Eci + np.sum(w**2 / (lam - Eci))) < 1e-9 and Eci < lam[0]
    if lam[0] > 0:
        assert E < Eci
    data[R] = (x, lam, U, E, t, Ef)
    print(f' {R:.4f} {x.Eref:.5f} {lam[0]:.6f} {w[0]**2:.5f} {np.linalg.norm(t):.3f} {E:.5f} {Eci:.5f} {Ef:.5f}')
assert data[R0 - 1][3] < data[R0 - 1][5]                  # below FCI: not variational
x0 = h2(R0, 'cc-pvdz'); l0, U0 = np.linalg.eigh(x0.A)
w2 = (U0[:, 0] @ x0.b)**2
slope = (data[R0 + h][1][0] - data[R0 - h][1][0]) / (2 * h)
res_pred = -w2 / slope
res_num = (data[R0 + h / 2][3] - data[R0 - h / 2][3]) * (h / 2) / 2
assert w2 > 1e-3 and slope < 0 and abs(res_num / res_pred - 1) < 2e-3  # O(h^2) remainder
assert data[R0 - h][3] < 0 < data[R0 + h][3]
assert abs(data[R0 - h / 2][3] / data[R0 - h][3] - 2) < 0.05
lead = x0.dbl[np.argmax(abs(U0[:, 0]))]
print(f' pole R0 {R0:.5f} bohr = {R0*BOHR_ANG:.4f} angstrom; lam2(R0) {l0[1]:.5f} Eh')
print(f' leading double: orbital 0,0 -> {x0.vir[lead[2]][0]},{x0.vir[lead[3]][0]}, weight {max(U0[:,0]**2):.4f}')
print(f' w1^2 {w2:.6f} Eh^2, dlam1/dR {slope:.6f} Eh/bohr, E_c CID(R0) {x0.cid()[0]:.5f} Eh')
print(f' residue: -w1^2/slope {res_pred:.5f}, from E_c(R) {res_num:.5f} Eh bohr')
x, lam, U, E, t, Ef = data[R0 + 1]
down, up = x.F(t + 0.1 * U[:, 0]) - E, x.F(t + 0.1 * U[:, -1]) - E
assert down < 0 < up
print(f' R0+1: negative eigenvalues {np.sum(lam < 0)}, dF(0.1 u_1) {down:.2e}, dF(0.1 u_max) {up:.2e} Eh')
# decoupled zero mode: H + gamma S^2 drives the lowest triplet double through zero
x, lam, U, E, t, Ef = data[1.4]
S2 = x.D.T @ spin2(x) @ x.D
assert abs(S2 @ x.A - x.A @ S2).max() < 1e-9
sv, SU = np.linalg.eigh(S2); Tr = SU[:, sv > 1]
lt = np.linalg.eigvalsh(Tr.T @ x.A @ Tr)[0]
print(f' R 1.4: lowest triplet double {lt:.5f} Eh, critical gamma {-lt/2:.5f} Eh')
for off in (1e-6, -1e-6):
    Ag = x.A + 0.5 * (off - lt) * S2
    small = np.linalg.eigvalsh(Ag); small = small[np.argmin(abs(small))]
    Eg = -x.b @ np.linalg.solve(Ag, x.b)
    assert abs(small - off) < 1e-9 and abs(Eg - E) < 1e-9
    print(f' smallest |eigenvalue| {small:.1e} Eh: E_c {Eg:.8f} Eh (unshifted {E:.8f})')
print('verified')
```

It prints:

```
H2/STO-3G, R = 1.4 bohr (energies in Eh)
 eps1 -0.57820 eps2 0.67027 J11 0.67459 J22 0.69750 J12 0.66356 K12 0.18126
 2Delta 1.57729  E_ref -1.116714  t_LCCD -0.11492
 E_c LCCD -0.020830  E_c CID -0.020562
(H2)2/6-31G, bohr: H 0 0 0; H 0 0 1.4; H 4.0 0.3 0.2; H 4.4 1.1 1.5
 determinants 784, doubles 174, E_ref -2.240657 Eh
 RHF: max|f_ia| 8.0e-10, commutator-At 2e-16, orbital-(b+At) 8e-16 Eh
 rotated: max|f_ia| 2.7e-01, commutator-At 1e-16, orbital-(b+At) 3e-16 Eh
 E_c (Eh): MP2 -0.03626681 LCCD(iterated) -0.05334933 CEPA(0) -0.05334933
 E_c (Eh): CID -0.05163271 FCI -0.05267587
 at LCCD t: |E_c t| 9.92e-03, dropped |Q| 5.08e-03 Eh
 F(t*) -0.05334933 Eh, max|grad F| at LCCD 1e-12, at CID 5.22e-03 Eh
 amplitude error 0.02: error of F 8.752e-04, of b.t 6.313e-03 Eh
 amplitude error 0.01: error of F 2.188e-04, of b.t 3.157e-03 Eh
 H2 monomer 1.4 bohr E_c: LCCD -0.02523525 CID -0.02486726 Eh
 dimer(200 bohr) - 2 monomer: LCCD -1.6e-13, CID 6.920e-04 Eh
H2/cc-pVDZ: R(bohr) E_ref lam1 w1^2 |t| Ec_LCCD Ec_CID=CCD Ec_FCI (Eh, w1^2 in Eh^2)
 1.4000 -1.12871 1.050148 0.00544 0.133 -0.03516 -0.03456 -0.03469
 3.0000 -0.98630 0.359420 0.01712 0.381 -0.06902 -0.06135 -0.06458
 5.0000 -0.85242 0.090420 0.02740 1.834 -0.32206 -0.13761 -0.14908
 7.0523 -0.79085 0.013381 0.03647 14.272 -2.74832 -0.19502 -0.20781
 8.0423 -0.77550 0.000093 0.03991 2145.782 -428.67440 -0.21065 -0.22308
 8.0473 -0.77544 0.000046 0.03992 4300.103 -859.19836 -0.21071 -0.22314
 8.0573 -0.77532 -0.000046 0.03995 4317.222 862.90706 -0.21084 -0.22327
 8.0623 -0.77525 -0.000092 0.03997 2162.901 432.38311 -0.21090 -0.22333
 9.0523 -0.76513 -0.006554 0.04277 31.554 6.49927 -0.22128 -0.23343
 pole R0 8.05227 bohr = 4.2611 angstrom; lam2(R0) 0.56084 Eh
 leading double: orbital 0,0 -> 1,1, weight 0.9943
 w1^2 0.039937 Eh^2, dlam1/dR -0.009276 Eh/bohr, E_c CID(R0) -0.21077 Eh
 residue: -w1^2/slope 4.30522, from E_c(R) 4.30526 Eh bohr
 R0+1: negative eigenvalues 1, dF(0.1 u_1) -6.55e-05, dF(0.1 u_max) 3.37e-02 Eh
 R 1.4: lowest triplet double 1.22614 Eh, critical gamma -0.61307 Eh
 smallest |eigenvalue| 1.0e-06 Eh: E_c -0.03516110 Eh (unshifted -0.03516110)
 smallest |eigenvalue| -1.0e-06 Eh: E_c -0.03516110 Eh (unshifted -0.03516110)
verified
```
